# Quantum Transmitting Boundary Equations for a Tight-Binding Channel: a program that tests the result

```python
"""
Quantum transmitting boundary equations for a tight-binding channel.

Result under test: with lead cell block h, coupling t = <cell j|H|cell j+1>, and
one-cell propagators F_L, F_R of the outgoing lead waves, the scattering state of
an incoming lead mode (lam, u) solves
    (E - H - Sigma_L - Sigma_R) psi = b,
    Sigma_L = t^+ F_L,  Sigma_R = t F_R,
    b = t^+ (1/lam - F_L) u  on the first cell  (injection from the left),
    b = t (lam - F_R) u      on the last cell   (injection from the right).
lam is the Bloch factor per cell, u the normalized mode vector, and
flux = hbar * velocity / cell length (an energy). Energies in eV, lengths in nm.
"""
from types import SimpleNamespace
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.linalg import eig, null_space
from scipy import constants as const


def dagger(m):
    return m.conj().T


def lead_modes(h, t, energy):
    """All modes with finite nonzero Bloch factor; propagating ones come first."""
    n = len(h)
    one, zero = np.eye(n), np.zeros((n, n))
    a = np.block([[zero, one], [-dagger(t), energy * one - h]]).astype(complex)
    b = np.block([[one, zero], [zero, t]]).astype(complex)
    w, x = eig(a, b, homogeneous_eigvals=True)
    top, bottom = np.abs(w[0]), np.abs(w[1])
    keep = (top > 1e-7 * bottom) & (bottom > 1e-7 * top)
    lam, x = w[0][keep] / w[1][keep], x[:, keep]
    u = np.where(np.abs(lam) < 1, x[:n], x[n:])
    u = u / np.linalg.norm(u, axis=0)
    flux = -2 * np.imag(lam * np.sum(u.conj() * (t @ u), axis=0))
    flux = np.where(np.abs(np.abs(lam) - 1) < 1e-7, flux, 0.0)
    order = np.argsort(-np.abs(flux))
    return lam[order], u[:, order], flux[order]


def chain_hamiltonian(h, t, potential):
    cells = len(potential)
    return (sp.kron(sp.eye(cells), sp.csr_matrix(h))
            + sp.kron(sp.eye(cells, k=1), sp.csr_matrix(t))
            + sp.kron(sp.eye(cells, k=-1), sp.csr_matrix(dagger(t)))
            + sp.diags(potential.ravel())).tocsc()


def scatter(h, t, potential, energy):
    """Solve the transmitting boundary system for all incoming modes."""
    n, cells = len(h), len(potential)
    lam, u, flux = lead_modes(h, t, energy)
    right = np.where(flux != 0, flux > 0, np.abs(lam) < 1)
    left = ~right
    silent_l = null_space(t, rcond=1e-10)
    silent_r = null_space(dagger(t), rcond=1e-10)
    rank = n - silent_l.shape[1]
    assert right.sum() == rank and left.sum() == rank
    pad = np.zeros(n - rank)
    out_l = np.hstack([u[:, left], silent_l])
    out_r = np.hstack([u[:, right], silent_r])
    f_l = (out_l * np.concatenate([1 / lam[left], pad])) @ np.linalg.inv(out_l)
    f_r = (out_r * np.concatenate([lam[right], pad])) @ np.linalg.inv(out_r)
    s = SimpleNamespace(f_l=f_l, f_r=f_r, sigma_l=dagger(t) @ f_l,
                        sigma_r=t @ f_r, total=0.0)
    m = int(np.sum(flux > 0))
    assert m == int(np.sum(flux < 0))
    s.count = m
    if m == 0:
        return s
    s.lam_in, s.u_in = lam[right][:m], u[:, right][:, :m]
    s.flux_in, s.flux_back = flux[right][:m], -flux[left][:m]
    lam_r, u_r = lam[left][:m], u[:, left][:, :m]
    s.u_from_right = u_r
    s.b_left = dagger(t) @ (s.u_in / s.lam_in - f_l @ s.u_in)
    s.b_right = t @ (u_r * lam_r - f_r @ u_r)
    middle = sp.csc_matrix((n * (cells - 2), n * (cells - 2)))
    sigma = sp.block_diag([s.sigma_l, middle, s.sigma_r], format="csc")
    matrix = (energy * sp.eye(n * cells) - chain_hamiltonian(h, t, potential)
              - sigma).tocsc().astype(complex)
    matrix.eliminate_zeros()
    s.unknowns, s.nonzeros = matrix.shape[0], matrix.nnz
    rhs = np.zeros((n * cells, 2 * m), complex)
    rhs[:n, :m], rhs[-n:, m:] = s.b_left, s.b_right
    psi = splu(matrix).solve(rhs)
    s.psi = psi[:, :m]
    tau = np.linalg.solve(out_r, s.psi[-n:])[:m]
    rho = np.linalg.solve(out_l, s.psi[:n] - s.u_in)[:m]
    tau_back = np.linalg.solve(out_l, psi[:n, m:])[:m]
    s.trans = np.abs(tau)**2 * s.flux_in[:, None] / s.flux_in[None, :]
    s.refl = np.abs(rho)**2 * s.flux_back[:, None] / s.flux_in[None, :]
    s.trans_back = np.abs(tau_back)**2 * s.flux_back[:, None] / s.flux_back[None, :]
    s.total = s.trans.sum()
    return s


def broadening(sigma):
    return 1j * (sigma - dagger(sigma))


def check_state(h, t, potential, energy, s):
    """Continue the states into the leads and test the original equation there."""
    n, extra = len(h), 3
    padded = np.vstack([np.zeros((extra, n)), potential, np.zeros((extra, n))])
    ham = chain_hamiltonian(h, t, padded)
    power = np.linalg.matrix_power
    out0, last = s.psi[:n] - s.u_in, s.psi[-n:]
    before = [s.u_in * s.lam_in**(-k) + power(s.f_l, k) @ out0
              for k in range(extra, 0, -1)]
    after = [power(s.f_r, k) @ last for k in range(1, extra + 1)]
    full = np.vstack(before + [s.psi] + after)
    residual = np.max(np.abs((energy * full - ham @ full)[n:-n]))
    assert residual < 1e-8
    # flux identities of the injection vectors, both contacts
    for b, u, flux, sigma in ((s.b_left, s.u_in, s.flux_in, s.sigma_l),
                              (s.b_right, s.u_from_right, s.flux_back, s.sigma_r)):
        gamma = broadening(sigma)
        assert np.allclose(b, 1j * gamma @ u, atol=1e-7)
        assert np.allclose((b / flux) @ dagger(b), gamma, atol=1e-7)
    assert np.allclose(s.trans.sum(0) + s.refl.sum(0), 1, atol=1e-8)
    assert abs(s.trans_back.sum() - s.total) < 1e-8
    return residual


# ---- test: one defect site in a simple chain, closed-form transmission ----
k_test, defect_test = 0.9, 0.7
s1 = scatter(np.array([[0.0]]), np.array([[-1.0]]),
             np.array([[0.0], [defect_test], [0.0]]), -2 * np.cos(k_test))
assert abs(s1.total - 1 / (1 + (defect_test / (2 * np.sin(k_test)))**2)) < 1e-10


# ---- test: random complex lead with singular coupling, against decimation ----
def decimated_sigma(h, away, back, energy, eta=1e-7):
    """Self-energy of a half-infinite lead at energy + i eta by cell doubling."""
    z = (energy + 1j * eta) * np.eye(len(h))
    surface, bulk = h.astype(complex), h.astype(complex)
    a, b = away.astype(complex), back.astype(complex)
    for _ in range(45):
        g = np.linalg.inv(z - bulk)
        surface = surface + a @ g @ b
        bulk = bulk + a @ g @ b + b @ g @ a
        a, b = a @ g @ a, b @ g @ b
    return away @ np.linalg.inv(z - surface) @ back


rng = np.random.default_rng(5)
nr = 4
h_rand = rng.normal(size=(nr, nr)) + 1j * rng.normal(size=(nr, nr))
h_rand = (h_rand + dagger(h_rand)) / 2
t_rand = rng.normal(size=(nr, nr)) + 1j * rng.normal(size=(nr, nr))
t_rand[:, 0] = 0
phase = np.exp(0.7j)
e_rand = np.linalg.eigvalsh(h_rand + phase * t_rand + dagger(phase * t_rand))[1]
v_rand = np.zeros((6, nr))
v_rand[1:-1] = rng.normal(size=(4, nr))
s2 = scatter(h_rand, t_rand, v_rand, e_rand)
assert s2.count >= 1
check_state(h_rand, t_rand, v_rand, e_rand, s2)
ref_l = decimated_sigma(h_rand, dagger(t_rand), t_rand, e_rand)
ref_r = decimated_sigma(h_rand, t_rand, dagger(t_rand), e_rand)
# tolerance set by the finite imaginary energy of the decimation
sigma_error = max(np.max(np.abs(ref_l - s2.sigma_l)), np.max(np.abs(ref_r - s2.sigma_r)))
assert sigma_error < 1e-5
dense = e_rand * np.eye(6 * nr) - chain_hamiltonian(h_rand, t_rand, v_rand).toarray()
dense[:nr, :nr] -= ref_l
dense[-nr:, -nr:] -= ref_r
g_far = np.linalg.inv(dense)[-nr:, :nr]
trace_t = np.trace(broadening(ref_r) @ g_far @ broadening(ref_l) @ dagger(g_far)).real
assert abs(trace_t - s2.total) < 1e-5


# ---- worked example: armchair ribbon of a gapped honeycomb lattice ----
lattice, half_gap, hop, lines, cells = 0.32, 0.9, 1.25, 19, 24
energy, barrier, barrier_sigma = 0.97, 0.05, 1.5
defect, defect_sigma, temperature = 0.10, 0.5, 300.0
bond, cell_length = lattice / np.sqrt(3), lattice * np.sqrt(3)
width = (lines - 1) * lattice / 2
n_orb = 2 * lines


def ribbon(hopping):
    h, t = np.zeros((n_orb, n_orb)), np.zeros((n_orb, n_orb))
    for i in range(lines):
        h[2 * i, 2 * i + 1] = -hopping
        for j in (i - 1, i + 1):
            if 0 <= j < lines:
                if i % 2 == 0:
                    h[2 * j, 2 * i + 1] = -hopping
                else:
                    t[2 * i + 1, 2 * j] = -hopping
    h = h + h.T
    h[np.diag_indices(n_orb)] = np.tile([half_gap, -half_gap], lines)
    return h, t


def bands(h, t, k):
    return np.linalg.eigvalsh(h + np.exp(1j * k) * t + np.exp(-1j * k) * t.T)


def edge_and_mass(h, t, step=0.01):
    e0, e1 = bands(h, t, 0.0)[lines], bands(h, t, step)[lines]
    curvature = 2 * (e1 - e0) / step**2 * const.e * (cell_length * 1e-9)**2
    return e0, const.hbar**2 / curvature / const.m_e


x_atom = np.array([[0, bond] if i % 2 == 0 else [1.5 * bond, 2.5 * bond]
                   for i in range(lines)]).ravel()
y_atom = np.repeat(np.arange(lines) * lattice / 2, 2)
x_all = np.arange(cells)[:, None] * cell_length + x_atom[None, :]
x_mid = cells * cell_length / 2
v_gate = barrier * np.exp(-(x_all - x_mid)**2 / (2 * barrier_sigma**2))
r2 = (x_all - x_mid)**2 + (y_atom[None, :] - width / 4)**2
v_full = v_gate + defect * np.exp(-r2 / (2 * defect_sigma**2))
for v in (v_gate, v_full):
    v[0] = 0
    v[-1] = 0

h_rib, t_rib = ribbon(hop)
s = scatter(h_rib, t_rib, v_full, energy)
residual = check_state(h_rib, t_rib, v_full, energy, s)

# mode velocities against band slopes; wave numbers against the ribbon dispersion
cosines = np.cos(np.arange(1, lines + 1) * np.pi / (lines + 1))
for lam, flux in zip(s.lam_in, s.flux_in):
    k = np.angle(lam)
    band = np.argmin(np.abs(bands(h_rib, t_rib, k) - energy))
    slope = (bands(h_rib, t_rib, k + 1e-4)[band]
             - bands(h_rib, t_rib, k - 1e-4)[band]) / 2e-4
    assert abs(slope - flux) < 1e-5
    e_k = np.sqrt(half_gap**2 + hop**2 * (1 + 4 * cosines**2
                                          + 4 * cosines * np.cos(k / 2)))
    assert np.min(np.abs(e_k - energy)) < 1e-8
edges = np.sort(bands(h_rib, t_rib, 0.0)[lines:])[:3]

# a barrier uniform across the ribbon must not mix modes
s_gate = scatter(h_rib, t_rib, v_gate, energy)
assert np.max(np.abs(s_gate.trans - np.diag(np.diag(s_gate.trans)))) < 1e-9
assert s.trans[0, 1] > 1e-6

# the right self-energy diverges at the energy of the truncated lead's end states
norms = [np.linalg.norm(scatter(h_rib, t_rib, v_full, half_gap + d).sigma_r)
         for d in (1e-4, 1e-5)]
assert 9 < norms[1] / norms[0] < 11

# linear-response conductance at finite temperature, midpoint rule
kt = const.k * temperature / const.e
step = 0.004
grid = 0.900 + step * (np.arange(84) + 0.5)
t_grid = np.array([scatter(h_rib, t_rib, v_full, e).total for e in grid])
weight = 1 / (4 * kt * np.cosh((grid - energy) / (2 * kt))**2)
t_thermal = np.sum(t_grid * weight) * step
t_coarse = np.sum((t_grid * weight)[1::3]) * 3 * step
assert abs(t_coarse - t_thermal) < 0.03 * t_thermal
g_quantum = 2 * const.e**2 / const.h * 1e6

# sizes of neglected effects; the inputs here are rough typical values
edge, mass = edge_and_mass(h_rib, t_rib)
speed = s.flux_in * const.e * cell_length * 1e-9 / const.hbar
mobility, spin_split, permittivity, rough_mass = 50.0, 0.003, 4.0, 0.5
free_path = speed[0] * mass * const.m_e * mobility * 1e-4 / const.e * 1e9
length = cells * cell_length
charging = const.e / (4 * np.pi * const.epsilon_0 * permittivity * width * 1e-9)
t_low = scatter(h_rib, t_rib, v_full, energy - spin_split / 2).total
t_high = scatter(h_rib, t_rib, v_full, energy + spin_split / 2).total
h_alt, t_alt = ribbon(hop * np.sqrt(mass / rough_mass))
edge_alt, mass_alt = edge_and_mass(h_alt, t_alt)
t_alt_total = scatter(h_alt, t_alt, v_full, energy - edge + edge_alt).total
field = defect / defect_sigma * np.exp(-0.5) * 10

print(f"chain test: transmission past one defect site = {s1.total:.6f}")
print(f"random lead: incoming modes = {s2.count}, transmission = {s2.total:.6f}")
print(f"random lead: trace-formula transmission = {trace_t:.6f}")
print(f"random lead: largest self-energy deviation = {sigma_error:.1e}")
print(f"lattice constant = {lattice} nm, half-gap = {half_gap} eV, hopping = {hop} eV")
print(f"dimer lines = {lines}, width = {width:.2f} nm, orbitals per cell = {n_orb}")
print(f"cell length = {cell_length:.4f} nm, cells = {cells}, length = {length:.2f} nm")
print(f"rank of the cell coupling = {np.linalg.matrix_rank(t_rib)}")
print(f"gate barrier = {barrier} eV, Gaussian sigma = {barrier_sigma} nm")
print(f"defect = {defect} eV, Gaussian sigma = {defect_sigma} nm, y = {width/4:.2f} nm")
print("lowest subband edges = " + ", ".join(f"{e:.4f}" for e in edges) + " eV")
print(f"lowest subband mass = {mass:.3f} electron masses")
print(f"injection energy above midgap = {energy} eV, incoming modes = {s.count}")
for m in range(s.count):
    print(f"mode {m+1}: k = {np.angle(s.lam_in[m])/cell_length:.4f} 1/nm, "
          f"hbar v/L = {s.flux_in[m]:.4f} eV")
    print(f"mode {m+1}: velocity = {speed[m]:.3e} m/s, "
          f"injection vector norm = {np.linalg.norm(s.b_left[:, m]):.4f} eV")
print(f"unknowns = {s.unknowns}, stored matrix entries with rounding residues = {s.nonzeros}")
print(f"stored fraction of the matrix with rounding residues = {100*s.nonzeros/s.unknowns**2:.3f} percent")
print(f"largest residual of the continued state = {residual:.1e} eV")
for m in range(s.count):
    print(f"from mode {m+1}: transmission into modes = "
          + ", ".join(f"{p:.5f}" for p in s.trans[:, m]))
    print(f"from mode {m+1}: reflection into modes = "
          + ", ".join(f"{p:.5f}" for p in s.refl[:, m]))
print(f"total transmission = {s.total:.5f}; from the right = {s.trans_back.sum():.5f}")
print("gate barrier alone, transmission by mode = "
      + ", ".join(f"{p:.5f}" for p in np.diag(s_gate.trans)))
print(f"right self-energy norm 0.1 meV above the end states = {norms[0]:.3e} eV")
print(f"right self-energy norm 0.01 meV above the end states = {norms[1]:.3e} eV")
print(f"conductance quantum 2e^2/h = {g_quantum:.3f} uS")
print(f"zero-temperature conductance = {g_quantum*s.total:.2f} uS")
print(f"thermal energy at {temperature:.0f} K = {kt*1000:.2f} meV")
print(f"thermally averaged transmission = {t_thermal:.4f} (coarse grid {t_coarse:.4f})")
print(f"conductance at {temperature:.0f} K = {g_quantum*t_thermal:.2f} uS")
print(f"rough mobility = {mobility:.0f} cm2/Vs, mean free path = {free_path:.2f} nm")
print(f"mean free path / (mean free path + length) = {free_path/(free_path+length):.2f}")
print(f"rough relative permittivity = {permittivity:.0f}, "
      f"one-electron charging = {charging:.3f} eV")
print(f"rough Zeeman-like spin splitting (rigid shift) = {spin_split*1000:.0f} meV, "
      f"transmission = {t_low:.4f} to {t_high:.4f}")
print(f"mass changed to {mass_alt:.3f}: transmission = {t_alt_total:.4f}")
print(f"largest field of the defect potential = {field:.2f} MV/cm")
print("finished without a failed check")
```

Printed output:

```
chain test: transmission past one defect site = 0.833583
random lead: incoming modes = 2, transmission = 0.868874
random lead: trace-formula transmission = 0.868873
random lead: largest self-energy deviation = 2.2e-06
lattice constant = 0.32 nm, half-gap = 0.9 eV, hopping = 1.25 eV
dimer lines = 19, width = 2.88 nm, orbitals per cell = 38
cell length = 0.5543 nm, cells = 24, length = 13.30 nm
rank of the cell coupling = 9
gate barrier = 0.05 eV, Gaussian sigma = 1.5 nm
defect = 0.1 eV, Gaussian sigma = 0.5 nm, y = 0.72 nm
lowest subband edges = 0.9073, 0.9264, 1.0188 eV
lowest subband mass = 0.635 electron masses
injection energy above midgap = 0.97 eV, incoming modes = 2
mode 1: k = 1.0428 1/nm, hbar v/L = 0.2084 eV
mode 1: velocity = 1.755e+05 m/s, injection vector norm = 0.3002 eV
mode 2: k = 0.7673 1/nm, hbar v/L = 0.1998 eV
mode 2: velocity = 1.683e+05 m/s, injection vector norm = 0.2878 eV
unknowns = 912, stored matrix entries with rounding residues = 3954
stored fraction of the matrix with rounding residues = 0.475 percent
largest residual of the continued state = 2.4e-15 eV
from mode 1: transmission into modes = 0.42391, 0.02902
from mode 1: reflection into modes = 0.51098, 0.03609
from mode 2: transmission into modes = 0.03285, 0.15831
from mode 2: reflection into modes = 0.03609, 0.77275
total transmission = 0.64408; from the right = 0.64408
gate barrier alone, transmission by mode = 0.85688, 0.42356
right self-energy norm 0.1 meV above the end states = 7.618e+04 eV
right self-energy norm 0.01 meV above the end states = 7.618e+05 eV
conductance quantum 2e^2/h = 77.481 uS
zero-temperature conductance = 49.90 uS
thermal energy at 300 K = 25.85 meV
thermally averaged transmission = 0.7748 (coarse grid 0.7748)
conductance at 300 K = 60.03 uS
rough mobility = 50 cm2/Vs, mean free path = 3.17 nm
mean free path / (mean free path + length) = 0.19
rough relative permittivity = 4, one-electron charging = 0.125 eV
rough Zeeman-like spin splitting (rigid shift) = 3 meV, transmission = 0.5988 to 0.6896
mass changed to 0.501: transmission = 0.6434
largest field of the defect potential = 1.21 MV/cm
finished without a failed check
```
